# Fractional bandwidth of a quarter-wave transformer

A lossless line of characteristic impedance $\sqrt{Z_0Z_L}$, a quarter wavelength long at $f_0$, matches a resistance $Z_L$ to a resistance $Z_0$. Around $f_0$ the magnitude of the input reflection coefficient stays at or below a chosen limit $\Gamma_m$ over the fractional bandwidth

$$
\frac{\Delta f}{f_0}=2-\frac{4}{\pi}\arccos\!\left[\frac{2\,\Gamma_m\sqrt{Z_0Z_L}}{\sqrt{1-\Gamma_m^2}\;|Z_L-Z_0|}\right],
$$

provided that the argument of the arccosine is below one. The derivation goes from the line equations to the input impedance, then to the reflection coefficient, and finally to the two band edges.

## Premises and conventions

1. Phasors carry the time factor $e^{j\omega t}$, with $\omega=2\pi f$ and $f>0$. Angles are in radians.
2. The transformer is a uniform, lossless line with inductance $L'$ and capacitance $C'$ per length, both independent of frequency. Its junctions add no reactance.
3. The load $Z_L$ and the reference impedance $Z_0$ are real, positive, independent of frequency and unequal.
4. The line has length $\ell$, equal to a quarter wavelength at the design frequency $f_0$.
5. The reflection coefficient at the input is $\Gamma=(Z_\text{in}-Z_0)/(Z_\text{in}+Z_0)$. The limit satisfies $0<\Gamma_m<1$.
6. The band is the continuous frequency interval around $f_0$ in which $|\Gamma|\le\Gamma_m$. With edges $f_1<f_2$, its fractional bandwidth is $\Delta f/f_0=(f_2-f_1)/f_0$.

## Step 1: input impedance of the line

Let $x$ run along the line toward the load, with the load at $x=0$ and the input at $x=-\ell$. Current is positive toward the load. The line equations are

$$
\frac{dV}{dx}=-j\omega L' I,\qquad \frac{dI}{dx}=-j\omega C' V .
$$

Define the phase constant and the characteristic impedance by

$$
\beta=\omega\sqrt{L'C'},\qquad Z_1=\sqrt{L'/C'} .
$$

Then $\omega L'=\beta Z_1$ and $\omega C'=\beta/Z_1$. The solution with the values $V(0)$ and $I(0)$ at the load is

$$
V(x)=V(0)\cos\beta x-jZ_1I(0)\sin\beta x,
$$

$$
I(x)=I(0)\cos\beta x-j\frac{V(0)}{Z_1}\sin\beta x .
$$

Differentiating the first expression confirms the first line equation:

$$
\frac{dV}{dx}=-\beta V(0)\sin\beta x-j\beta Z_1I(0)\cos\beta x=-j\beta Z_1 I(x).
$$

The second line equation follows in the same way. Since the system is linear and of first order, the values at $x=0$ fix its solution uniquely.

Set $x=-\ell$, write $\theta=\beta\ell$, and insert the load condition $V(0)=Z_LI(0)$. The ratio of voltage to current at the input is

$$
Z_\text{in}=Z_1\,\frac{Z_L\cos\theta+jZ_1\sin\theta}{Z_1\cos\theta+jZ_L\sin\theta}.
$$

This form uses sine and cosine instead of the tangent, so it can be evaluated directly at $\theta=\pi/2$. Its denominator has no zero, because sine and cosine do not vanish together.

By premise 2, $\beta$ is proportional to frequency. By premise 4, $\theta=\pi/2$ at $f_0$. Hence

$$
\theta=\frac{\pi}{2}\,\frac{f}{f_0}.
$$

## Step 2: reflection coefficient for any line impedance

Insert $Z_\text{in}$ into the definition of $\Gamma$ and multiply numerator and denominator by $Z_1\cos\theta+jZ_L\sin\theta$:

$$
\Gamma=\frac{Z_1(Z_L-Z_0)\cos\theta+j(Z_1^2-Z_0Z_L)\sin\theta}{Z_1(Z_L+Z_0)\cos\theta+j(Z_1^2+Z_0Z_L)\sin\theta}.
$$

Call the numerator $N$ and the denominator $D$. All impedances here are real, so the squared magnitudes are

$$
|N|^2=Z_1^2(Z_L-Z_0)^2\cos^2\theta+(Z_1^2-Z_0Z_L)^2\sin^2\theta,
$$

$$
|D|^2=Z_1^2(Z_L+Z_0)^2\cos^2\theta+(Z_1^2+Z_0Z_L)^2\sin^2\theta .
$$

The identity $(a+b)^2-(a-b)^2=4ab$ applies to both terms of the difference:

$$
|D|^2-|N|^2=4Z_1^2Z_0Z_L(\cos^2\theta+\sin^2\theta)=4Z_1^2Z_0Z_L .
$$

The difference does not depend on frequency. It is positive, so $|\Gamma|<1$. Since

$$
\frac{|\Gamma|^2}{1-|\Gamma|^2}=\frac{|N|^2}{|D|^2-|N|^2},
$$

division gives

$$
\frac{|\Gamma|^2}{1-|\Gamma|^2}=\kappa^2\cos^2\theta+\mu^2\sin^2\theta ,
$$

with two dimensionless quantities

$$
\kappa=\frac{|Z_L-Z_0|}{2\sqrt{Z_0Z_L}},\qquad
\mu=\frac{|Z_1^2-Z_0Z_L|}{2Z_1\sqrt{Z_0Z_L}} .
$$

The first measures the mismatch between the terminations. The second measures the departure of the line impedance from $\sqrt{Z_0Z_L}$.

## Step 3: choice of the line impedance

At $f_0$ the cosine vanishes and the sine is one. The reflection there is zero if and only if $\mu=0$, which requires

$$
Z_1=\sqrt{Z_0Z_L}.
$$

The same choice gives the widest band. For any other $Z_1$, the term $\mu^2\sin^2\theta$ is non-negative, so

$$
\kappa^2\cos^2\theta+\mu^2\sin^2\theta\ge\kappa^2\cos^2\theta .
$$

The function $y/(1-y)$ increases with $y$ for $0\le y<1$. At each frequency, therefore, $|\Gamma|$ with another $Z_1$ is at least as large as $|\Gamma|$ with $Z_1=\sqrt{Z_0Z_L}$. A frequency that meets the limit with another line impedance also meets it with the geometric mean. Detuning $Z_1$ cannot widen the band of this single line.

With $\mu=0$ the reflection coefficient becomes

$$
\Gamma=\frac{(Z_L-Z_0)\cos\theta}{(Z_L+Z_0)\cos\theta+2j\sqrt{Z_0Z_L}\,\sin\theta},
$$

and its magnitude obeys

$$
\frac{|\Gamma|^2}{1-|\Gamma|^2}=\kappa^2\cos^2\theta .
$$

## Step 4: from the reflection limit to the band edges

Define

$$
g=\frac{\Gamma_m}{\sqrt{1-\Gamma_m^2}} .
$$

Because $y/(1-y)$ increases with $y$, the condition $|\Gamma|\le\Gamma_m$ is equivalent to $\kappa^2\cos^2\theta\le g^2$. Taking the positive root gives

$$
|\cos\theta|\le A,\qquad
A=\frac{g}{\kappa}=\frac{2\,\Gamma_m\sqrt{Z_0Z_L}}{\sqrt{1-\Gamma_m^2}\,|Z_L-Z_0|}.
$$

Suppose $A<1$. The cosine falls steadily from $1$ to $-1$ as $\theta$ goes from $0$ to $\pi$. Within this range the inequality holds precisely for

$$
\theta_m\le\theta\le\pi-\theta_m,\qquad \theta_m=\arccos A .
$$

This interval contains $\pi/2$, the angle at $f_0$. Immediately outside it $|\cos\theta|>A$, so its ends are the band edges. Use $f=2f_0\theta/\pi$ to turn angles into frequencies:

$$
f_1=\frac{2f_0}{\pi}\theta_m,\qquad
f_2=2f_0-\frac{2f_0}{\pi}\theta_m .
$$

The edges are symmetric about $f_0$. Their difference, divided by $f_0$, is

$$
\frac{\Delta f}{f_0}=2-\frac{4\theta_m}{\pi}
=2-\frac{4}{\pi}\arccos A .
$$

Inserting $A$ gives the result stated at the top of the page.

### When the argument reaches one

If $A\ge1$, the inequality $|\cos\theta|\le A$ holds at every frequency and there are no band edges. To express this threshold through the terminations, note that

$$
1+\kappa^2=\frac{(Z_L+Z_0)^2}{4Z_0Z_L}.
$$

The condition $g=\kappa$ is the same as $\Gamma_m^2=\kappa^2/(1+\kappa^2)$, or

$$
\Gamma_m=\frac{|Z_L-Z_0|}{Z_L+Z_0}.
$$

The right-hand side is the reflection magnitude of the load connected directly to the reference impedance. The arccosine formula therefore applies when the limit is stricter than the reflection without a transformer.

## Consequences

### Arcsine form and narrow bands

Since $\arccos A=\pi/2-\arcsin A$, an equivalent result is

$$
\frac{\Delta f}{f_0}=\frac{4}{\pi}\arcsin A .
$$

For a small limit $\Gamma_m$, the first-order expansion is

$$
\frac{\Delta f}{f_0}\simeq\frac{4\Gamma_m}{\pi\kappa}
=\frac{8\,\Gamma_m\sqrt{Z_0Z_L}}{\pi|Z_L-Z_0|}.
$$

This first-order expression is also a lower bound. The reasons are that $\arcsin A>A$ for $0<A<1$, and that $1/\sqrt{1-\Gamma_m^2}>1$.

### Dependence on the impedance ratio

With $r=Z_L/Z_0$,

$$
\kappa=\frac12\left|\sqrt r-\frac1{\sqrt r}\right| .
$$

Replacing $r$ by $1/r$ leaves $\kappa$ unchanged. Stepping up and stepping down by the same ratio thus give the same fractional bandwidth. For $r>1$, $\kappa$ increases with $r$, so at fixed $\Gamma_m$ the band narrows as the ratio grows.

### Reflection for a required bandwidth

The formula can be inverted when the bandwidth is specified first. For $0<\Delta f/f_0<2$, the arcsine form gives

$$
g=\kappa\sin\!\left(\frac{\pi}{4}\frac{\Delta f}{f_0}\right),\qquad
\Gamma_m=\frac{g}{\sqrt{1+g^2}} .
$$

This $\Gamma_m$ is the largest reflection magnitude in the required band, because $|\cos\theta|$ grows from the centre toward both edges.

### Power delivered to the load

Let a wave arrive on a lossless feed line of impedance $Z_0$. The fraction of its power that enters the transformer is $1-|\Gamma|^2$. The transformer dissipates nothing, so the same fraction reaches the load:

$$
\frac{P_L}{P_\text{inc}}=1-|\Gamma|^2=\frac{1}{1+\kappa^2\cos^2\theta}.
$$

At a band edge the fraction is $1-\Gamma_m^2$.

### Longer lines

A line whose length is an odd number $n$ of quarter wavelengths at $f_0$ has $\theta=n(\pi/2)(f/f_0)$. It also matches at $f_0$, because $\cos(n\pi/2)=0$. The limit still allows $\theta$ to depart from $n\pi/2$ by $\arcsin A$ on either side. Converting this departure to frequency now brings a factor $1/n$:

$$
\left(\frac{\Delta f}{f_0}\right)_n=\frac{1}{n}\,\frac{4}{\pi}\arcsin A .
$$

The single quarter wavelength gives the widest band in this family.

### Error in the line impedance

Write the actual line impedance as $Z_1=q\sqrt{Z_0Z_L}$. Then

$$
\mu=\frac12\left|q-\frac1q\right| .
$$

Take $g<\kappa$, the case with band edges. If $\mu>g$, both coefficients in $\kappa^2\cos^2\theta+\mu^2\sin^2\theta$ exceed $g^2$, and no frequency meets the limit. If $\mu<g$, replace $\sin^2\theta$ by $1-\cos^2\theta$ and solve for the cosine:

$$
\cos^2\theta\le A_q^2,\qquad
A_q^2=\frac{g^2-\mu^2}{\kappa^2-\mu^2}.
$$

Step 4 then applies with $A_q$ in place of $A$, and the fractional bandwidth is $(4/\pi)\arcsin A_q$. The form

$$
A_q^2=1-\frac{\kappa^2-g^2}{\kappa^2-\mu^2}
$$

shows that the band shrinks as $\mu$ grows. At the centre frequency the reflection magnitude is $\mu/\sqrt{1+\mu^2}$.

## Numerical illustration: LDMOS board transformer

Consider a model board transformer for an LDMOS stage. It joins $Z_0=$ 50 Ω to $Z_L=$ 5 Ω at $f_0=$ 2 GHz. The stage is represented by the real, frequency-independent load of premise 3. The reflection limit is $\Gamma_m=$ 0.1.

**Line.** The required characteristic impedance is

$Z_1=\sqrt{Z_0Z_L}=$ 15.8 Ω.

For the length, let the phase velocity be $c/\sqrt{\varepsilon_\text{eff}}$, where $c$ is the speed of light in vacuum and the effective permittivity has the assumed value $\varepsilon_\text{eff}=$ 3. A quarter wavelength is then

$\ell=c/(4f_0\sqrt{\varepsilon_\text{eff}})=$ 21.6 mm.

The permittivity sets the length and does not enter the fractional bandwidth.

**Band.** The mismatch parameter is $\kappa=$ 1.42, and the limit corresponds to $g=$ 0.1005. Their ratio is $A=$ 0.07063. It is below one, so the band has edges. The formula gives

$\Delta f/f_0=$ 0.09000, or 9.00 %.

| Quantity | Value |
|---|---:|
| Lower edge $f_1$ | 1.910 GHz |
| Upper edge $f_2$ | 2.090 GHz |
| Bandwidth $\Delta f$ | 180 MHz |
| Power fraction reaching the load at an edge | 99 % |
| Reflection magnitude without the transformer | 0.818 |

**Line impedance too high.** Suppose the characteristic impedance exceeds its design value by an assumed 5.0 %, with the electrical length unchanged. Then $\mu=$ 0.0488, which is below $g$, so a band remains. The reflection magnitude at $f_0$ becomes 0.0488, and the bandwidth falls to 157 MHz.

**Wider band required.** If the correctly dimensioned transformer must cover 400 MHz centred on $f_0$, the inverse formula gives a largest reflection magnitude of 0.217. This exceeds the original limit $\Gamma_m$, so the single section does not meet that limit over the wider band.